**Four-dimensional hydrogen with the Gauss-law potential −g/r²: no binding or collapse**

With the non-relativistic kinetic energy p²/2m and λ = 2mg/ħ², the potential −g/r² in four space dimensions has no finite-energy bound state for λ ≤ 1, and its energy is unbounded below for λ > 1. The program uses ħ = m = 1; a is the radius of a finite nucleus and s = √(λ−1). It asserts the Gauss flux, the κ² scaling of exponential trial energies, the integral identity behind the threshold for one sample function, and the negative energy of a logarithmic trial function at λ = 1.25. It also asserts that a normalizable singular solution at λ = 0.5 has a kinetic energy that grows as the inner cutoff shrinks. A finite-volume radial solver reproduces the levels of the contrasting −1/r problem in three, four and five dimensions, including −2/9 for the four-dimensional ground state. For a finite nucleus the solver finds no bound state at λ = 0.5 and λ = 1, and agrees with Bessel-function matching at λ = 1.25 and λ = 2. At λ = 2 the ground energy goes from −0.0202 to −202 as a shrinks from 1 to 0.01, and the ratio of successive level energies approaches exp(2π/s) ≈ 535.5.

## Check in Python

```python
"""
Result under test, for the non-relativistic kinetic energy p^2/(2m):
in four space dimensions the Gauss-law potential -g/r^2
has no ground state of finite negative energy. With lam = 2 m g / hbar^2:
    lam <= 1 : no bound state;   lam > 1 : energy unbounded below.
The potential -1/r in D dimensions instead has the levels
    E = -1 / (2 (n + (D-1)/2)^2),  n = 0, 1, 2, ...  (zero angular momentum).
Units: hbar = m = 1, arbitrary length unit; energies in hbar^2/(m length^2).
A finite nucleus of radius a means the potential -g / max(r, a)^2.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv, jvp, kv, kvp


# ---------- Gauss's law: flux through a sphere not centred on the charge ----
def flux_density(chi, shift=0.3):
    # unit sphere centred at distance `shift` from the unit charge
    r_squared = 1 + shift**2 + 2 * shift * np.cos(chi)
    normal_part = 1 + shift * np.cos(chi)
    field = normal_part / (2 * np.pi**2 * r_squared**2)
    return field * 4 * np.pi * np.sin(chi)**2


flux = quad(flux_density, 0, np.pi)[0]
assert abs(flux - 1) < 1e-9
potential_slope = mp.diff(lambda r: 1 / (4 * mp.pi**2 * r**2), 1.7)
assert abs(-potential_slope - 1 / (2 * mp.pi**2 * mp.mpf(1.7)**3)) < 1e-10
print(f"flux of unit charge, off-centre sphere: {flux:.6f}")


# ---------- energy expectation values from the definition in 4D -------------
def mean_energy(psi, dpsi, potential, t_low=-18.0, t_high=5.0):
    t = np.linspace(t_low, t_high, 200001)
    r = np.exp(t)
    density = psi(r)**2
    top = simpson((0.5 * dpsi(r)**2 + potential(r) * density) * r**4, x=t)
    return top / simpson(density * r**4, x=t)


def exponential_energy(kappa, potential):
    return mean_energy(lambda r: np.exp(-kappa * r),
                       lambda r: -kappa * np.exp(-kappa * r), potential)


print("exponential trial exp(-kappa r), potential -g/r^2, energies:")
for lam in (0.5, 1.25, 2.0):
    g = lam / 2
    e1, e3 = [exponential_energy(k, lambda r: -g / r**2) for k in (1.0, 3.0)]
    assert abs(e3 / e1 - 9) < 1e-6
    assert abs(e1 - (0.5 - 2 * g / 3)) < 1e-7
    print(f" lam={lam:.2f} g={g:.3f}: kappa=1 {e1:+.5f}, kappa=3 {e3:+.5f}")

best = minimize_scalar(lambda k: exponential_energy(k, lambda r: -1 / r),
                       bounds=(0.1, 2.0), method="bounded")
assert abs(best.fun + 2 / 9) < 1e-7 and abs(best.x - 2 / 3) < 1e-3
print(f"-1/r in 4D: best kappa {best.x:.4f}, energy {best.fun:.6f}")

# identity behind the threshold, for a function with no special form
t = np.linspace(-18, 4, 200001)
r = np.exp(t)
psi = (1 + r) * np.exp(-r**2)
dpsi = (1 - 2 * r * (1 + r)) * np.exp(-r**2)
gradient_integral = simpson(dpsi**2 * r**4, x=t)
inverse_square_integral = simpson(psi**2 * r**2, x=t)
remainder = simpson((psi + r * dpsi)**2 * r**2, x=t)
assert abs(gradient_integral - inverse_square_integral - remainder) < 1e-8
print("threshold identity for psi=(1+r)exp(-r^2):")
print(f" int psi'^2 r^3 dr   = {gradient_integral:.6f}")
print(f" int psi^2 r dr      = {inverse_square_integral:.6f}")
print(f" int (r psi)'^2 r dr = {remainder:.6f}")

# logarithmic trial function on exp(-L) < r < 1, coupling just above threshold
lam, L = 1.25, 8.0


def log_trial(r):
    return np.sin(np.pi * (np.log(r) + L) / L) / r


def log_trial_slope(r):
    angle = np.pi * (np.log(r) + L) / L
    return (np.pi / L * np.cos(angle) - np.sin(angle)) / r**2


log_energy = mean_energy(log_trial, log_trial_slope,
                         lambda r: -lam / 2 / r**2, -L, 0.0)
p2 = (np.pi / L)**2
log_norm = (1 - np.exp(-2 * L)) / 4 * p2 / (1 + p2)
log_formula = 0.5 * (p2 - (lam - 1)) * (L / 2) / log_norm
assert log_energy < 0 and abs(log_energy / log_formula - 1) < 1e-6
print(f"log trial, lam={lam}, L={L:.0f}, outer radius 1:")
print(f" (pi/L)^2 = {p2:.5f}, lam-1 = {lam - 1:.2f}")
print(f" energy = {log_energy:.5f}")

# ---------- normalizable solution with infinite kinetic energy --------------
lam = 0.5
nu = np.sqrt(1 - lam)


def singular(x):
    return mp.besselk(nu, x) / x


x0 = mp.mpf("0.7")
residual = (mp.diff(singular, x0, 2) + 3 * mp.diff(singular, x0) / x0
            + lam * singular(x0) / x0**2 - singular(x0))
assert abs(residual) < 1e-6


def singular_integrals(t_low):
    t = np.linspace(t_low, 4.0, 200001)
    r = np.exp(t)
    slope = kvp(nu, r) / r - kv(nu, r) / r**2
    kinetic = 0.5 * simpson(slope**2 * r**4, x=t)
    return simpson(kv(nu, r)**2 * r**2, x=t), kinetic


norm = singular_integrals(-40.0)[0]
assert abs(norm / (np.pi * nu / (2 * np.sin(np.pi * nu))) - 1) < 1e-5
growth = (singular_integrals(np.log(1e-6))[1]
          / singular_integrals(np.log(1e-5))[1])
assert abs(growth / 10**(2 * nu) - 1) < 1e-3
print(f"singular solution K_nu(r)/r, lam={lam}, nu={nu:.5f}:")
print(f" norm integral = {norm:.5f} (finite)")
print(f" kinetic growth per decade of inner cutoff = {growth:.3f}")


# ---------- radial levels from the energy functional in D dimensions --------
class RadialProblem:
    """Finite-volume form of the radial energy on a logarithmic mesh."""

    def __init__(self, dimension, potential, step=0.005):
        edges = np.arange(-9.0, 12.0 + step / 2, step)
        faces = np.exp(edges)
        nodes = np.exp(edges[:-1] + step / 2)
        outside = nodes[-1] * np.exp(step)
        spacing = np.diff(np.append(nodes, outside))
        coupling = faces[1:]**(dimension - 1) / spacing
        self.volume = np.diff(faces**dimension) / dimension
        self.diagonal = coupling + np.append(0.0, coupling[:-1])
        self.diagonal = self.diagonal + 2 * potential(nodes) * self.volume
        self.off_squared = np.append(0.0, coupling[:-1]**2).tolist()

    def count_below(self, energy):
        """Number of levels below `energy` (signs of the pivots)."""
        shifted = (self.diagonal - 2 * energy * self.volume).tolist()
        pivot, negative = 1.0, 0
        for d, off2 in zip(shifted, self.off_squared):
            pivot = d - off2 / pivot
            if pivot < 0:
                negative += 1
        return negative

    def level(self, n):
        deep, shallow = np.log(1e5), np.log(1e-9)
        for _ in range(45):
            middle = 0.5 * (deep + shallow)
            if self.count_below(-np.exp(middle)) > n:
                shallow = middle
            else:
                deep = middle
        return -np.exp(0.5 * (deep + shallow))


# Mesh error is of order step^2 = 2.5e-5 times factors of order ten.
print("levels of -1/r in D dimensions (numerical, formula):")
for D, n in ((3, 0), (4, 0), (4, 1), (5, 0)):
    numerical = RadialProblem(D, lambda r: -1 / r).level(n)
    formula = -1 / (2 * (n + (D - 1) / 2)**2)
    assert abs(numerical / formula - 1) < 5e-4
    print(f" D={D} n={n}: {numerical:.5f}, {formula:.5f}")


# ---------- finite nucleus: matching of Bessel functions at r = a -----------
def matching_roots(lam):
    """x = k a > 1e-4 of the spherical bound states, E = -x^2/(2 a^2)."""
    order = mp.sqrt(mp.mpf(1) - lam)

    def mismatch(log_x):
        x = np.exp(log_x)
        q = np.sqrt(lam - x**2)
        outer = float(mp.re(mp.besselk(order, x)))
        outer_slope = -0.5 * float(mp.re(mp.besselk(order - 1, x)
                                         + mp.besselk(order + 1, x)))
        return q * jvp(1, q) * outer - x * outer_slope * jv(1, q)

    grid = np.linspace(np.log(1e-4), np.log(0.999 * np.sqrt(lam)), 100)
    values = [mismatch(y) for y in grid]
    roots = [np.exp(brentq(mismatch, grid[i], grid[i + 1], xtol=1e-11))
             for i in range(len(grid) - 1) if values[i] * values[i + 1] < 0]
    return sorted(roots, reverse=True)


def finite_nucleus(lam, a):
    return RadialProblem(4, lambda r: -lam / 2 / np.maximum(r, a)**2)


print("finite nucleus, 4D, potential -g/max(r,a)^2:")
for lam in (0.5, 1.0):
    bound = finite_nucleus(lam, 1.0).count_below(0.0)
    assert bound == 0 and len(matching_roots(lam)) == 0
    print(f" lam={lam:.2f}: number of bound states {bound}")

for lam, expected_levels in ((1.25, 1), (2.0, 3)):
    problem = finite_nucleus(lam, 1.0)
    roots = matching_roots(lam)
    assert len(roots) == expected_levels
    assert problem.count_below(-0.5e-8) == expected_levels
    energies = []
    for n, x in enumerate(roots):
        energies.append(problem.level(n))
        assert abs(energies[-1] / (-x**2 / 2) - 1) < 1e-3
        print(f" lam={lam:.2f} a=1 level {n}: x={x:.6e}, E={-x**2 / 2:.5e}")

# the last pass of the loop above was lam = 2
s = np.sqrt(lam - 1)
limit_ratio = np.exp(2 * np.pi / s)
ratios = [energies[0] / energies[1], energies[1] / energies[2]]
assert abs(ratios[1] / limit_ratio - 1) < 2e-3
print(f" lam=2 level ratios: {ratios[0]:.1f}, {ratios[1]:.1f}")
print(f" limiting ratio exp(2 pi/s) = {limit_ratio:.1f}")

print("ground energy for lam=2 as the nucleus shrinks:")
print(f" a=1.00: {energies[0]:.5f}")
for a in (0.1, 0.01):
    ground = finite_nucleus(lam, a).level(0)
    assert abs(ground * a**2 / energies[0] - 1) < 1e-3
    print(f" a={a:.2f}: {ground:.4f}")

print("OK")
```

Running it gives:

```
flux of unit charge, off-centre sphere: 1.000000
exponential trial exp(-kappa r), potential -g/r^2, energies:
 lam=0.50 g=0.250: kappa=1 +0.33333, kappa=3 +3.00000
 lam=1.25 g=0.625: kappa=1 +0.08333, kappa=3 +0.75000
 lam=2.00 g=1.000: kappa=1 -0.16667, kappa=3 -1.50000
-1/r in 4D: best kappa 0.6667, energy -0.222222
threshold identity for psi=(1+r)exp(-r^2):
 int psi'^2 r^3 dr   = 1.579989
 int psi^2 r dr      = 0.688329
 int (r psi)'^2 r dr = 0.891661
log trial, lam=1.25, L=8, outer radius 1:
 (pi/L)^2 = 0.15421, lam-1 = 0.25
 energy = -5.73541
singular solution K_nu(r)/r, lam=0.5, nu=0.70711:
 norm integral = 1.39592 (finite)
 kinetic growth per decade of inner cutoff = 25.955
levels of -1/r in D dimensions (numerical, formula):
 D=3 n=0: -0.50001, -0.50000
 D=4 n=0: -0.22223, -0.22222
 D=4 n=1: -0.08000, -0.08000
 D=5 n=0: -0.12500, -0.12500
finite nucleus, 4D, potential -g/max(r,a)^2:
 lam=0.50: number of bound states 0
 lam=1.00: number of bound states 0
 lam=1.25 a=1 level 0: x=8.265177e-03, E=-3.41566e-05
 lam=2.00 a=1 level 0: x=2.009842e-01, E=-2.01973e-02
 lam=2.00 a=1 level 1: x=8.689273e-03, E=-3.77517e-05
 lam=2.00 a=1 level 2: x=3.754979e-04, E=-7.04993e-08
 lam=2 level ratios: 534.9, 535.4
 limiting ratio exp(2 pi/s) = 535.5
ground energy for lam=2 as the nucleus shrinks:
 a=1.00: -0.02020
 a=0.10: -2.0199
 a=0.01: -201.9911
OK
```
